**Probe-averaged steady heating by Gaussian beams**

The program tests $\Delta T=P/(\sqrt{2\pi}\,\kappa W)$ with $W=\sqrt{w_0^2+w_1^2}$, where $P$ is the absorbed pump power, $\kappa$ the conductivity of the half-space, and $w_0$, $w_1$ the $1/e^2$ intensity radii of pump and probe. It asserts that the formula agrees with a real-space sum of point sources averaged over the probe, for four pairs of radii. Further assertions cover the surface profile, beam offset, switch-on transient, film and interface response, back-face heat sink and temperature-dependent conductivity. A uniform disc pump serves as a counterexample: exchanging the disc and probe radii changes the rise from 6.05 K to 6.77 K. For 10 mW absorbed, 50 W/(m K), a 10 µm pump and a 6 µm probe, the output gives a rise of 6.84 K. Three Gaussian beam pairs with equal $W$ give this same average, although their centre temperatures range from 7.98 K to 13.30 K. The interface adds 3.4 % and the film in perfect contact removes 2.8 %; together they change the rise by 0.3 % for these parameters.

## Program and output

```python
"""
Result under test: the steady surface temperature rise of an isotropic half-space,
heated by a Gaussian pump and averaged over a concentric Gaussian probe, is
    rise = P / (sqrt(2 pi) kappa W),   W = sqrt(w0**2 + w1**2).
P: absorbed pump power; kappa: thermal conductivity;
w0, w1: 1/e^2 intensity radii of pump and probe.
All calculations use SI units. Material parameters are rough typical values for
magnesium oxide under an aluminium film.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.special import ive, j0

UM = 1e-6
power = 10e-3
kappa = 50.0
heat_capacity = 3.4e6
pump, probe = 10 * UM, 6 * UM
film_thickness, film_kappa = 80e-9, 150.0
conductance = 2e8
sample_thickness = 0.5e-3
base_temperature = 300.0
kappa_exponent = 1.2
air_kappa = 0.026
offset = 1 * UM
mean_free_path = 0.5 * UM


def gauss(a, b, n):
    x, weight = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * weight


def close(a, b, relative):
    assert abs(a - b) <= relative * abs(b), (a, b, relative)


def beam(r, w):
    return 2 / (np.pi * w**2) * np.exp(-2 * r**2 / w**2)


def rss_rise(w0, w1):
    return power / (np.sqrt(2 * np.pi) * kappa * np.hypot(w0, w1))


def surface_profile(r, w):
    return power / (np.sqrt(2 * np.pi) * kappa * w) * ive(0, r**2 / w**2)


def point_source_profile(r, w):
    """Sum point sources in polar coordinates centred on the observation point."""
    s, ds = gauss(0, r + 4.5 * w, 140)
    angle = np.arange(256) * 2 * np.pi / 256
    distance_squared = (r**2 + s[:, None]**2
                        + 2 * r * s[:, None] * np.cos(angle))
    flux = power * 2 / (np.pi * w**2) * np.exp(-2 * distance_squared / w**2)
    return np.sum(ds * flux.mean(axis=1)) / kappa


def direct_average(w0, w1):
    r, dr = gauss(0, 4.5 * w1, 80)
    profile = np.array([point_source_profile(x, w0) for x in r])
    return np.sum(dr * 2 * np.pi * r * beam(r, w1) * profile)


# The point-source field obeys the heat equation and the boundary conditions.
x, y, z = sp.symbols("x y z", real=True)
R, K = sp.symbols("R K", positive=True)
field = 1 / (2 * sp.pi * K * sp.sqrt(x**2 + y**2 + z**2))
assert sp.simplify(sum(sp.diff(field, c, 2) for c in (x, y, z))) == 0
assert sp.diff(field, z).subs(z, 0) == 0
radial_field = 1 / (2 * sp.pi * K * R)
assert sp.simplify(-K * sp.diff(radial_field, R) * 2 * sp.pi * R**2 - 1) == 0

# Surface profile and probe average against real-space superposition.
for radius in (0.0, 4 * UM, 15 * UM):
    close(point_source_profile(radius, pump), surface_profile(radius, pump), 1e-7)
W = np.hypot(pump, probe)
equal_radius = W / np.sqrt(2)
pairs = [(pump, probe), (probe, pump), (equal_radius, equal_radius)]
direct_values = [direct_average(*pair) for pair in pairs]
for pair, value in zip(pairs, direct_values):
    close(value, rss_rise(*pair), 1e-7)
close(direct_average(4 * UM, 15 * UM), rss_rise(4 * UM, 15 * UM), 1e-7)
rise = rss_rise(pump, probe)


# A uniform disc pump breaks the rule; source and detector may be exchanged.
def disc_average(disc_radius, gaussian_radius):
    r, dr = gauss(0, disc_radius, 100)
    return 2 / disc_radius**2 * np.sum(dr * r * surface_profile(r, gaussian_radius))


disc_a = disc_average(pump, probe)
disc_b = disc_average(probe, pump)
assert abs(disc_a / disc_b - 1) > 0.01


# Displaced probe: two-dimensional average against the closed form.
def offset_rise(delta):
    return rise * ive(0, delta**2 / W**2)


r, dr = gauss(0, 4.5 * probe, 100)
angles = np.arange(128) * 2 * np.pi / 128
test_offset = 5 * UM
shifted = np.sqrt(r[:, None]**2 + test_offset**2
                  + 2 * r[:, None] * test_offset * np.cos(angles))
shifted_average = np.sum(dr * 2 * np.pi * r * beam(r, probe)
                         * surface_profile(shifted, pump).mean(axis=1))
close(shifted_average, offset_rise(test_offset), 1e-7)

# Switch-on transient: explicit overlap and time integration.
diffusivity = kappa / heat_capacity


def settled_fraction(time):
    return 2 / np.pi * np.arctan(np.sqrt(8 * diffusivity * time) / W)


half_time = W**2 / (8 * diffusivity)
time_99 = half_time * np.tan(0.99 * np.pi / 2)**2
for test_time in (half_time, 20 * half_time):
    lengths, dl = gauss(0, np.sqrt(diffusivity * test_time), 100)
    overlaps = []
    for length in lengths:
        spread_pump = np.sqrt(pump**2 + 8 * length**2)
        overlaps.append(np.sum(dr * 2 * np.pi * r * beam(r, probe)
                               * beam(r, spread_pump)))
    transient = 2 * power / (kappa * np.sqrt(np.pi)) * np.sum(dl * overlaps)
    close(transient / rise, settled_fraction(test_time), 1e-7)


# Film, interface and substrate: surface temperature per unit flux.
def stack_impedance(k, interface_resistance):
    lower = 1 / (1 / (kappa * k) + interface_resistance)
    film = film_kappa * k
    t = np.tanh(k * film_thickness)
    return (film + lower * t) / (film * (lower + film * t))


def stack_average(impedance):
    k, dk = gauss(0, 16 / W, 240)
    return power / (2 * np.pi) * np.sum(
        dk * k * impedance(k) * np.exp(-k**2 * W**2 / 8))


for k in (0.2 / W, 2 / W, 1 / film_thickness):
    c, s = np.cosh(k * film_thickness), np.sinh(k * film_thickness)
    f = film_kappa * k
    matrix = np.array([[0, -f, 0],
                       [-f * s, -f * c, -kappa * k],
                       [c + f * s / conductance, s + f * c / conductance, -1]])
    solution = np.linalg.solve(matrix, np.array([1.0, 0.0, 0.0]))
    close(solution[0], stack_impedance(k, 1 / conductance), 1e-8)

full_stack = stack_average(lambda k: stack_impedance(k, 1 / conductance))
film_only = stack_average(lambda k: stack_impedance(k, 0.0))
interface_drop = 2 * power / (np.pi * conductance * W**2)
local_drop = power / conductance * np.sum(
    dr * 2 * np.pi * r * beam(r, pump) * beam(r, probe))
close(local_drop, interface_drop, 1e-7)

# The stack average is the same for all beam pairs with equal W.
for w0, w1 in pairs:
    k, dk = gauss(0, 16 / w0, 400)
    radius, dradius = gauss(0, 4.5 * w1, 100)
    spectrum = (power / (2 * np.pi) * k * stack_impedance(k, 1 / conductance)
                * np.exp(-k**2 * w0**2 / 8))
    profile = j0(radius[:, None] * k) @ (dk * spectrum)
    average = np.sum(dradius * 2 * np.pi * radius * beam(radius, w1) * profile)
    close(average, full_stack, 1e-7)
stack_double = power / (2 * np.pi) * quad(
    lambda u: u / (2 * W)**2 * stack_impedance(u / (2 * W), 1 / conductance)
    * np.exp(-u**2 / 8), 1e-10, 16)[0]
assert abs(2 * stack_double / full_stack - 1) > 1e-3

# Heat sink below the sample: image-series limit against the spectral integral.
sink_drop = power * np.log(2) / (2 * np.pi * kappa * sample_thickness)
k, dk = gauss(0, 20 / sample_thickness, 160)
spectral_sink_drop = power / (2 * np.pi * kappa) * np.sum(
    dk * (1 - np.tanh(k * sample_thickness)) * np.exp(-k**2 * W**2 / 8))
# The image limit neglects terms of relative order (W / thickness)^2.
close(spectral_sink_drop, sink_drop, (W / sample_thickness)**2)


# Conductivity proportional to temperature to the power -n.
def temperature_from_kirchhoff(theta):
    exponent = 1 - kappa_exponent
    return base_temperature * (
        1 + exponent * theta / base_temperature)**(1 / exponent)


centre_theta = surface_profile(0.0, pump)
centre_temperature = temperature_from_kirchhoff(centre_theta)
integrated_theta = quad(lambda t: (t / base_temperature)**(-kappa_exponent),
                        base_temperature, centre_temperature)[0]
close(integrated_theta, centre_theta, 1e-9)
nonlinear_rise = np.sum(
    dr * 2 * np.pi * r * beam(r, probe)
    * (temperature_from_kirchhoff(surface_profile(r, pump)) - base_temperature))

air_change = kappa / (kappa + air_kappa) - 1
radius_change = rss_rise(1.05 * pump, probe) / rise - 1
thermal_energy = constants.k * rise / constants.e * 1e3


def percent(value):
    return 100 * (value / rise - 1)


print("INPUTS (rough values for MgO under an Al film)")
print(f"absorbed pump power: {power*1e3:.1f} mW")
print(f"substrate conductivity: {kappa:.1f} W/(m K)")
print(f"substrate heat capacity: {heat_capacity/1e6:.2f} MJ/(m3 K)")
print(f"pump 1/e2 radius: {pump/UM:.2f} um")
print(f"probe 1/e2 radius: {probe/UM:.2f} um")
print(f"film thickness: {film_thickness*1e9:.0f} nm")
print(f"film conductivity: {film_kappa:.0f} W/(m K)")
print(f"interface conductance: {conductance/1e6:.0f} MW/(m2 K)")
print(f"sample thickness: {sample_thickness*1e3:.2f} mm")
print(f"base temperature: {base_temperature:.0f} K")
print(f"conductivity exponent n: {kappa_exponent:.1f}")
print(f"air conductivity: {air_kappa:.3f} W/(m K)")
print(f"long phonon mean free path, rough: {mean_free_path/UM:.2f} um")
print("MAIN RESULT")
print(f"root-sum-square radius W: {W/UM:.4f} um")
print(f"probe-averaged rise, formula: {rise:.5f} K")
print(f"the same rise times k_B: {thermal_energy:.4f} meV")
print("BEAM PAIRS WITH THE SAME W (direct real-space sums)")
for (w0, w1), value in zip(pairs, direct_values):
    print(f"pump {w0/UM:.3f} um, probe {w1/UM:.3f} um: "
          f"centre {surface_profile(0.0, w0):.4f} K, average {value:.5f} K")
print(f"disc pump 10 um, Gaussian probe 6 um: {disc_a:.4f} K")
print(f"disc pump 6 um, Gaussian probe 10 um: {disc_b:.4f} K")
print("NEGLECTED EFFECTS (changes relative to the half-space rise)")
print(f"interface alone: +{interface_drop:.4f} K, {100*interface_drop/rise:+.2f} %")
print(f"film in perfect contact: {film_only-rise:+.4f} K, {percent(film_only):+.2f} %")
print(f"film and interface, total rise: {full_stack:.4f} K")
print(f"film and interface, net change: {percent(full_stack):+.2f} %")
print(f"apparent conductivity from total rise: {kappa*rise/full_stack:.2f} W/(m K)")
print(f"temperature-dependent conductivity: {percent(nonlinear_rise):+.2f} %")
print(f"heat sink at back face: {-sink_drop:.4f} K, {-100*sink_drop/rise:+.2f} %")
print(f"conduction into air: {100*air_change:+.3f} %")
print(f"beam offset {offset/UM:.1f} um: {percent(offset_rise(offset)):+.2f} %")
print(f"pump radius larger by 5 %: {100*radius_change:+.2f} %")
print(f"mean free path divided by W: {mean_free_path/W:.4f}")
print("SETTLING AFTER SWITCH-ON (half-space)")
print(f"diffusivity: {diffusivity*1e4:.4f} cm2/s")
print(f"time to 50 % of steady rise: {half_time*1e6:.3f} us")
print(f"time to 99 % of steady rise: {time_99*1e3:.3f} ms")
print(f"diffusion length sqrt(4Dt) at 99 %: {np.sqrt(4*diffusivity*time_99)*1e3:.3f} mm")
print("every check passed")
```

Running it gives:

```
INPUTS (rough values for MgO under an Al film)
absorbed pump power: 10.0 mW
substrate conductivity: 50.0 W/(m K)
substrate heat capacity: 3.40 MJ/(m3 K)
pump 1/e2 radius: 10.00 um
probe 1/e2 radius: 6.00 um
film thickness: 80 nm
film conductivity: 150 W/(m K)
interface conductance: 200 MW/(m2 K)
sample thickness: 0.50 mm
base temperature: 300 K
conductivity exponent n: 1.2
air conductivity: 0.026 W/(m K)
long phonon mean free path, rough: 0.50 um
MAIN RESULT
root-sum-square radius W: 11.6619 um
probe-averaged rise, formula: 6.84180 K
the same rise times k_B: 0.5896 meV
BEAM PAIRS WITH THE SAME W (direct real-space sums)
pump 10.000 um, probe 6.000 um: centre 7.9788 K, average 6.84180 K
pump 6.000 um, probe 10.000 um: centre 13.2981 K, average 6.84180 K
pump 8.246 um, probe 8.246 um: centre 9.6758 K, average 6.84180 K
disc pump 10 um, Gaussian probe 6 um: 6.0525 K
disc pump 6 um, Gaussian probe 10 um: 6.7668 K
NEGLECTED EFFECTS (changes relative to the half-space rise)
interface alone: +0.2341 K, +3.42 %
film in perfect contact: -0.1900 K, -2.78 %
film and interface, total rise: 6.8631 K
film and interface, net change: +0.31 %
apparent conductivity from total rise: 49.84 W/(m K)
temperature-dependent conductivity: +1.41 %
heat sink at back face: -0.0441 K, -0.64 %
conduction into air: -0.052 %
beam offset 1.0 um: -0.73 %
pump radius larger by 5 %: -3.57 %
mean free path divided by W: 0.0429
SETTLING AFTER SWITCH-ON (half-space)
diffusivity: 0.1471 cm2/s
time to 50 % of steady rise: 1.156 us
time to 99 % of steady rise: 4.684 ms
diffusion length sqrt(4Dt) at 99 %: 0.525 mm
every check passed
```
